# One thermodynamic factor for both components of a binary solution: a program that tests the result

```python
"""Result under test: in a binary solution at fixed temperature and pressure,
with vacancies either absent or kept in equilibrium,
   1 + dln(gamma_A)/dln(x_A) = 1 + dln(gamma_B)/dln(x_B) = Phi.
x_A, x_B   : atom fractions, x_A + x_B = 1
gamma_i    : activity coefficient, activity a_i = gamma_i * x_i
theta      : k_B * T in eV;  energies in eV, volumes in cubic angstrom
w0, w1     : excess free energy per atom = x_A x_B [w0 + w1 (x_A - x_B)]
Model values are rough, in the regime of solid copper(A)-nickel(B).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

K_B = const.k / const.e                      # eV/K
PA_PER_EV_A3 = const.e / 1e-30               # Pa in one eV per cubic angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_CM = const.physical_constants["Bohr radius"][0] * 100

TEMP = 1273.0
THETA = K_B * TEMP
W0, W1 = 0.12, -0.01
VOL_A, VOL_B = 11.8, 10.9
ZONE_CM = 20e-4
X0 = 0.3
# Low vacancy energies, used only to make vacancy effects visible in a test
EVAC0, EVAC1 = 0.30, 0.10

# ---- total Gibbs energy of N_A, N_B atoms and N_v vacancies ----
nA, nB, nV, th, pr = sp.symbols("nA nB nV theta p", positive=True)
atoms, sites = nA + nB, nA + nB + nV
pure_A = -3 * th * sp.log(th)                # arbitrary pure-state terms
pure_B = 0.2 - sp.Rational(5, 2) * th * sp.log(th)
gibbs = (nA * pure_A + nB * pure_B
         + nA * nB / atoms * (W0 + W1 * (nA - nB) / atoms)
         + nV * (EVAC0 + EVAC1 * nA / atoms)
         + th * sum(n * (sp.log(n) - sp.log(sites)) for n in (nA, nB, nV))
         + pr * (VOL_A * nA + VOL_B * nB))
args = (nA, nB, nV, th, pr)
gibbs_fn = sp.lambdify(args, gibbs, "numpy")
mu_A_fn = sp.lambdify(args, sp.diff(gibbs, nA), "numpy")
mu_B_fn = sp.lambdify(args, sp.diff(gibbs, nB), "numpy")
pure_fn = sp.lambdify(th, (pure_A, pure_B), "numpy")


def log_activity(x, theta=THETA, p=0.0, vac=0.0):
    """ln a_A, ln a_B relative to pure components at theta and zero p."""
    ref_A, ref_B = pure_fn(theta)
    return np.array([mu_A_fn(x, 1 - x, vac, theta, p) - ref_A,
                     mu_B_fn(x, 1 - x, vac, theta, p) - ref_B]) / theta


def log_gamma(x, theta=THETA):
    return log_activity(x, theta) - np.log([x, 1 - x])


def gamma_slopes(x, theta=THETA):
    """dln(gamma_i)/dln(x_i) for A and B by central differences."""
    h = 1e-4 * min(x, 1 - x)
    d = (log_gamma(x + h, theta) - log_gamma(x - h, theta)) / (2 * h)
    return x * d[0], -(1 - x) * d[1]


def phi_formula(x, theta=THETA):
    return 1 - 2 * x * (1 - x) * (W0 + 3 * W1 * (2 * x - 1)) / theta


def second_difference(f, x, h=1e-3):
    return (f(x + h) - 2 * f(x) + f(x - h)) / h**2


def g_atom(x):
    # a negligible vacancy number avoids the undefined product 0*log(0)
    return gibbs_fn(x, 1 - x, 1e-300, THETA, 0.0)


print(f"temperature = {TEMP:.0f} K, k_B T = {THETA:.5f} eV")
print(f"w0 = {W0:.3f} eV, w1 = {W1:.3f} eV")
print("x_A  gamma_A  gamma_B  slope_A  slope_B  Phi  (no units)")
for x in (0.1, 0.3, 0.5, 0.7, 0.9):
    sA, sB = gamma_slopes(x)
    gam = np.exp(log_gamma(x))
    assert abs(sA - sB) < 1e-7
    assert abs(1 + sA - phi_formula(x)) < 1e-7
    curvature_phi = x * (1 - x) * second_difference(g_atom, x) / THETA
    # tolerance covers the truncation error of the second difference
    assert abs(curvature_phi - phi_formula(x)) < 5e-5
    euler = x * mu_A_fn(x, 1 - x, 0, THETA, 0) \
        + (1 - x) * mu_B_fn(x, 1 - x, 0, THETA, 0)
    assert abs(euler - g_atom(x)) < 1e-12
    print(f"{x:.1f}  {gam[0]:.4f}  {gam[1]:.4f}  {sA:.4f}  {sB:.4f}"
          f"  {1 + sA:.4f}")
for x in (1e-3, 1 - 1e-3):
    assert abs(1 + gamma_slopes(x)[0] - 1) < 5e-3

# ---- gamma_B recovered from the slope of gamma_A alone ----
nodes, weights = np.polynomial.legendre.leggauss(12)
xB0 = 1 - X0
xB_nodes = xB0 + X0 * (nodes + 1) / 2
integrand = [-gamma_slopes(1 - xb)[0] / xb for xb in xB_nodes]
ln_gB_integral = X0 / 2 * np.dot(weights, integrand)
ln_gB_direct = log_gamma(X0)[1]
assert abs(ln_gB_integral - ln_gB_direct) < 1e-7
print(f"x_A = {X0}: ln gamma_B from gamma_A data = {ln_gB_integral:.5f}")
print(f"x_A = {X0}: ln gamma_B directly = {ln_gB_direct:.5f}")

# ---- spinodal: highest temperature at which Phi vanishes ----
top = minimize_scalar(lambda x: phi_formula(x, 1.0), bounds=(0.05, 0.95),
                      method="bounded", options={"xatol": 1e-10})
theta_top = 1 - top.fun
assert abs(1 + gamma_slopes(top.x, theta_top)[1]) < 1e-7
print(f"spinodal top = {theta_top / K_B:.0f} K at x_A = {top.x:.3f}")

# ---- microscopic chain: unlike neighbours cost PAIR_COST ----
PAIR_COST = 0.05


def chain_state(ln_aA):
    """Zero-pressure chain: top transfer-matrix eigenvalue equals one."""
    aA, eps = np.exp(ln_aA), np.exp(-PAIR_COST / THETA)

    def matrix(aB):
        off = eps * np.sqrt(aA * aB)
        return np.array([[aA, off], [off, aB]])

    aB = brentq(lambda b: np.linalg.eigvalsh(matrix(b))[-1] - 1,
                1e-12, 1.0, xtol=1e-15, rtol=1e-14)
    vec = np.linalg.eigh(matrix(aB))[1][:, -1]
    return np.log(aB), vec[0]**2


CHAIN_LN_A, STEP = -0.8, 1e-4
lnB_hi, x_hi = chain_state(CHAIN_LN_A + STEP)
lnB_lo, x_lo = chain_state(CHAIN_LN_A - STEP)
x_chain = chain_state(CHAIN_LN_A)[1]
chain_A = 2 * STEP / np.log(x_hi / x_lo)
chain_B = (lnB_hi - lnB_lo) / np.log((1 - x_hi) / (1 - x_lo))
assert abs(chain_A - chain_B) < 1e-6
assert abs(chain_A - 1) > 0.05
print(f"chain: unlike-pair cost = {PAIR_COST:.3f} eV, x_A = {x_chain:.4f}")
print(f"chain: factor of A = {chain_A:.6f}, of B = {chain_B:.6f}")


# ---- short-range order from a pair free energy, z neighbours ----
def phi_pairs(x0, z, w_of_x):
    def g_pair(x):
        def free(y):                         # y: fraction of ordered AB pairs
            pairs = np.array([x - y, 1 - x - y, y, y])
            single = np.array([x, 1 - x])
            return (w_of_x(x) * y + THETA * (
                (1 - z) * np.sum(single * np.log(single))
                + z / 2 * np.sum(pairs * np.log(pairs))))
        return minimize_scalar(free, bounds=(1e-9, min(x, 1 - x) - 1e-9),
                               method="bounded",
                               options={"xatol": 1e-10}).fun
    return x0 * (1 - x0) * second_difference(g_pair, x0) / THETA


# two neighbours: the pair free energy must reproduce the exact chain
chain_pairs = phi_pairs(x_chain, 2, lambda x: 2 * PAIR_COST)
assert abs(chain_pairs - chain_A) < 2e-5     # second-difference error
phi0 = phi_formula(X0)
phi_sro = phi_pairs(X0, 12, lambda x: W0 + W1 * (2 * x - 1))


# ---- how the equality fails when its conditions fail ----
def mismatch(path):
    """Factor of A minus factor of B along a path theta(x), p(x), vac(x)."""
    h = 1e-4
    d = (log_activity(X0 + h, *path(X0 + h))
         - log_activity(X0 - h, *path(X0 - h))) / (2 * h)
    return X0 * d[0] + (1 - X0) * d[1]


volume = X0 * VOL_A + (1 - X0) * VOL_B
mix_enthalpy = X0 * (1 - X0) * (W0 + W1 * (2 * X0 - 1))


def vacancy_path(growth):
    def path(x):
        y = np.exp(growth * (x - X0) - (EVAC0 + EVAC1 * x) / THETA)
        return THETA, 0.0, y / (1 - y)
    return path


p_slope, t_slope, s_slope = 0.01, 0.3 * THETA, 2.0
fail_p = mismatch(lambda x: (THETA, p_slope * (x - X0), 0.0))
fail_t = mismatch(lambda x: (THETA + t_slope * (x - X0), 0.0, 0.0))
fail_v = mismatch(vacancy_path(s_slope))
vac_ratio = vacancy_path(s_slope)(X0)[2]
assert abs(fail_p - volume * p_slope / THETA) < 1e-5
assert abs(fail_t + mix_enthalpy * t_slope / THETA**2) < 1e-5
assert abs(fail_v + vac_ratio * s_slope) < 1e-5
assert min(abs(fail_p), abs(fail_t), abs(fail_v)) > 1e-2
fail_equilibrium = mismatch(vacancy_path(0.0))
assert abs(fail_equilibrium) < 1e-5
print(f"vacancy test: {vac_ratio:.4f} vacancies per atom")
print(f"  split, vacancies off equilibrium = {fail_v:.4f}")
print(f"  split, equilibrium vacancies = {abs(fail_equilibrium):.1e}")

# ---- forces in a linear diffusion zone ----
dz = 1e-4 * ZONE_CM
hi, lo = (log_activity(X0 + s * dz / ZONE_CM) for s in (1, -1))
force = -THETA * (hi - lo) / (2 * dz)
ideal = -THETA / ZONE_CM * np.array([1 / X0, -1 / (1 - X0)])
assert np.allclose(force, phi0 * ideal, rtol=1e-6)
print(f"zone width = {ZONE_CM * 1e4:.0f} micrometre, x_A = {X0}")
print(f"force on A = {force[0]:.2f} eV/cm, ideal = {ideal[0]:.2f} eV/cm")
print(f"force on B = {force[1]:.2f} eV/cm, ideal = {ideal[1]:.2f} eV/cm")
print(f"force on A = {force[0] / HARTREE * BOHR_CM:.3e} hartree/bohr")
print(f"force ratio real/ideal: A {force[0] / ideal[0]:.4f},"
      f" B {force[1] / ideal[1]:.4f}")

# ---- size of neglected effects at x_A = X0 ----
DP_PA, DT_K, DW, E_VAC, SUPER = 10e6, 1.0, 0.02, 1.3, 2.0
split_p = volume * DP_PA / PA_PER_EV_A3 / THETA
split_t = mix_enthalpy * DT_K / (THETA * TEMP)
y_vac = SUPER * np.exp(-E_VAC / THETA)
split_v = y_vac / (1 - y_vac) * np.log(SUPER)
shift_w = 2 * X0 * (1 - X0) * DW / THETA
dp_tenth = 0.1 * phi0 * THETA / volume * PA_PER_EV_A3
assert abs(phi_formula(X0) - shift_w
           - (1 - 2 * X0 * (1 - X0)
              * (W0 + DW + 3 * W1 * (2 * X0 - 1)) / THETA)) < 1e-12
print(f"Phi, random mixing = {phi0:.4f}")
print(f"Phi, short-range order, 12 neighbours = {phi_sro:.4f}")
print(f"change of Phi for {DW:.2f} eV error in w0 = {shift_w:.4f}")
print(f"atomic volume = {volume:.2f} cubic angstrom")
print(f"mixing enthalpy = {mix_enthalpy:.5f} eV per atom")
print(f"split from {DP_PA / 1e6:.0f} MPa across zone = {split_p:.2e}")
print(f"split from {DT_K:.0f} K across zone = {split_t:.2e}")
print(f"vacancy energy = {E_VAC:.1f} eV, supersaturation = {SUPER:.0f}")
print(f"split from vacancy supersaturation = {split_v:.2e}")
print(f"pressure difference for split Phi/10 = {dp_tenth / 1e6:.0f} MPa")
print("success")
```

Printed output:

```
temperature = 1273 K, k_B T = 0.10970 eV
w0 = 0.120 eV, w1 = -0.010 eV
x_A  gamma_A  gamma_B  slope_A  slope_B  Phi  (no units)
0.1  2.5354  1.0134  -0.2363  -0.2363  0.7637
0.3  1.6940  1.1199  -0.5054  -0.5054  0.4946
0.5  1.2849  1.3448  -0.5470  -0.5470  0.4530
0.7  1.0873  1.7245  -0.4135  -0.4135  0.5865
0.9  1.0086  2.3204  -0.1575  -0.1575  0.8425
x_A = 0.3: ln gamma_B from gamma_A data = 0.11322
x_A = 0.3: ln gamma_B directly = 0.11322
spinodal top = 707 K at x_A = 0.440
chain: unlike-pair cost = 0.050 eV, x_A = 0.3096
chain: factor of A = 0.663363, of B = 0.663363
vacancy test: 0.0519 vacancies per atom
  split, vacancies off equilibrium = -0.1039
  split, equilibrium vacancies = 2.6e-08
zone width = 20 micrometre, x_A = 0.3
force on A = -90.43 eV/cm, ideal = -182.83 eV/cm
force on B = 38.76 eV/cm, ideal = 78.36 eV/cm
force on A = -1.759e-08 hartree/bohr
force ratio real/ideal: A 0.4946, B 0.4946
Phi, random mixing = 0.4946
Phi, short-range order, 12 neighbours = 0.5089
change of Phi for 0.02 eV error in w0 = 0.0766
atomic volume = 11.17 cubic angstrom
mixing enthalpy = 0.02604 eV per atom
split from 10 MPa across zone = 6.36e-03
split from 1 K across zone = 1.86e-04
vacancy energy = 1.3 eV, supersaturation = 2
split from vacancy supersaturation = 9.89e-06
pressure difference for split Phi/10 = 78 MPa
success
```
